**Growth of zT in a momentum-conserving one-dimensional fluid**

The program tests the claim that $zT=GS^2T/K$ grows with channel length when particle number, momentum and energy are the only conserved quantities. Here $G$ is the particle or electrical conductance, $S$ the Seebeck coefficient and $K$ the heat conductance at zero particle current. It asserts that momentum carries the enthalpy per particle in an interacting gas, that $(h-\mu)/T$ equals the entropy per particle, and that a sound wave carries the heat flux $\rho cu^2$. Diagonalization of small exclusion processes gives relaxation exponents of 1.60 with driving and 1.95 without, near the expected 3/2 and 2. In simulated open channels from 20 to 80 cells long, $zT$ rises from 37 to 96 when collisions conserve momentum, and stays near 9 when momentum is randomized. Free particles give 10.0 ± 0.2 at finite bias, against 9.6 from the linear formula. These lengths show growth against saturation but do not establish the asymptotic exponent 2/3. For rough silicon-wire parameters with lattice heat included, the momentum-randomizing model gives a $zT$ of about 0.2.

## Verification by program

```python
# Result under test: in a one-dimensional fluid that conserves only particle
# number, momentum and energy, the thermoelectric figure of merit zT grows with
# channel length; it does not grow for free particles or when momentum is lost.
# Reduced units: mass = k_B T = cell length = 1, so thermal speed = 1.
# response[i, j]: current i (particles, energy) per affinity j, where the
# affinities are differences of mu/(k_B T) and of -1/(k_B T).
# G = response[0, 0]; K = heat conductance at zero particle current.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import eigs

rng = np.random.default_rng(2718)
DENSITY = 4.0
BLOCKS = 10

# ---- Energy current carried by momentum in an interacting gas ----
gap_grid = np.linspace(0.05, 45.0, 60001)
pair_energy = gap_grid ** -3
pressure = 1.0


def chemical_potential(temp):
    weight = np.exp(-(pair_energy + pressure * gap_grid) / temp)
    return -temp * np.log(np.sqrt(temp / (2 * np.pi))
                          * trapezoid(weight, gap_grid))


weight = np.exp(-pair_energy - pressure * gap_grid)
norm = trapezoid(weight, gap_grid)
enthalpy = 0.5 + trapezoid(
    weight * (pair_energy + pressure * gap_grid), gap_grid) / norm
cdf = cumulative_trapezoid(weight, gap_grid, initial=0) / norm
gaps = np.interp(rng.random((200000, 6)), cdf, gap_grid)
vel = rng.standard_normal(gaps.shape)
phi = gaps ** -3
force_times_gap = 3 * phi
energy_current = np.sum(
    vel * (0.5 * vel**2 + 0.5 * (phi + np.roll(phi, 1, axis=1)))
    + 0.5 * force_times_gap * (vel + np.roll(vel, -1, axis=1)), axis=1)
momentum = vel.sum(axis=1)
projection = np.mean(energy_current * momentum) / np.mean(momentum**2)
assert abs(projection / enthalpy - 1) < 0.02
step = 1e-4
entropy = -(chemical_potential(1 + step)
            - chemical_potential(1 - step)) / (2 * step)
entropy_from_heat = enthalpy - chemical_potential(1.0)
assert abs(entropy - entropy_from_heat) < 1e-5

# ---- Heat current of a sound wave, from the velocity distribution ----
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
sound_speed = np.sqrt(3.0)


def wave_heat_current(flow):
    compression = 1 + flow / sound_speed
    speeds = flow + compression * nodes
    return compression * np.sum(weights * (0.5 * speeds**3 - 1.5 * speeds))


flow = 0.01
sound_heat = 0.5 * (wave_heat_current(flow) + wave_heat_current(-flow))
sound_prediction = sound_speed * flow**2
assert abs(sound_heat / sound_prediction - 1) < 1e-3


# ---- Relaxation of a driven conserved mode, by diagonalization ----
def exclusion_gap(sites, forward, backward):
    states = [s for s in range(1 << sites) if bin(s).count("1") == sites // 2]
    index = {s: i for i, s in enumerate(states)}
    rows, cols, values = [], [], []
    for i, state in enumerate(states):
        for a in range(sites):
            b = (a + 1) % sites
            left, right = (state >> a) & 1, (state >> b) & 1
            if left != right:
                rate = forward if left else backward
                if rate:
                    target = index[state ^ (1 << a) ^ (1 << b)]
                    rows += [target, i]
                    cols += [i, i]
                    values += [rate, -rate]
    matrix = csr_matrix((values, (rows, cols)), shape=(len(states),) * 2)
    vals = eigs(matrix, k=4, which="LR", ncv=50, maxiter=5000,
                v0=rng.random(len(states)), return_eigenvectors=False)
    decay = np.sort(-vals.real)
    return decay[decay > 1e-7][0]


def dynamic_exponent(forward, backward):
    return np.log(exclusion_gap(10, forward, backward)
                  / exclusion_gap(14, forward, backward)) / np.log(1.4)


z_driven = dynamic_exponent(1.0, 0.0)
z_symmetric = dynamic_exponent(0.5, 0.5)
assert 1.3 < z_driven < 1.7
assert z_symmetric > 1.85


# ---- Open channel between two reservoirs ----
def channel_currents(length, densities, temps, dynamics, total_time):
    """Return block averages of particle and energy current."""
    copies = int(6400 / (DENSITY * length))
    block_steps = int(total_time / copies / BLOCKS)
    warmup = length**2 // 8 + 50
    middle = (np.arange(length) + 0.5) / length
    end_pressure = np.array(densities) * np.array(temps)
    if dynamics == "fluid":
        end_pressure[:] = end_pressure.mean()
    temp_profile = temps[0] + (temps[1] - temps[0]) * middle
    profile = (end_pressure[0] + (end_pressure[1] - end_pressure[0])
               * middle) / temp_profile
    number = int(copies * profile.sum())
    site = rng.choice(length, size=number, p=profile / profile.sum())
    x = site + rng.random(number)
    v = rng.standard_normal(number) * np.sqrt(temp_profile[site])
    base = rng.integers(copies, size=number) * (length + 1)
    cells = copies * (length + 1)
    rates = [copies * n * np.sqrt(t / (2 * np.pi))
             for n, t in zip(densities, temps)]
    totals = np.zeros((BLOCKS, 2))
    for now in range(-warmup, BLOCKS * block_steps):
        x += v
        gone_left, gone_right = x < 0, x > length
        v_left, v_right = v[gone_left], v[gone_right]
        keep = ~(gone_left | gone_right)
        n_in = rng.poisson(rates)
        speed_l = np.sqrt(2 * temps[0] * rng.exponential(size=n_in[0]))
        speed_r = np.sqrt(2 * temps[1] * rng.exponential(size=n_in[1]))
        if now >= 0:
            totals[now // block_steps] += (
                0.5 * (n_in[0] - v_left.size + v_right.size - n_in[1]),
                0.25 * (speed_l @ speed_l - v_left @ v_left
                        + v_right @ v_right - speed_r @ speed_r))
        x = np.concatenate((x[keep], speed_l * rng.random(n_in[0]),
                            length - speed_r * rng.random(n_in[1])))
        v = np.concatenate((v[keep], speed_l, -speed_r))
        new_base = rng.integers(copies, size=n_in.sum()) * (length + 1)
        base = np.concatenate((base[keep], new_base))
        if dynamics == "free":
            continue
        # Reflect velocities about the cell mean: momentum and energy stay.
        cell = (x + rng.random()).astype(np.int64) + base
        count = np.bincount(cell, minlength=cells)
        mean = np.bincount(cell, v, cells) / np.maximum(count, 1)
        reflect = rng.integers(0, 2, size=cells)
        v = (1 - 2 * reflect)[cell] * v + (2 * reflect * mean)[cell]
        if dynamics == "lossy":
            v *= 2 * rng.integers(0, 2, size=v.size, dtype=np.int8) - 1
    return totals / (block_steps * copies)


LOG_BIAS = 0.5
HOT, COLD = 1.2, 0.8
AFFINITIES = np.array([[LOG_BIAS, -1.5 * np.log(HOT / COLD)],
                       [0.0, 1 / COLD - 1 / HOT]])


def measure(length, dynamics, total_time):
    dense = DENSITY * np.exp(LOG_BIAS / 2)
    dilute = DENSITY * np.exp(-LOG_BIAS / 2)
    run_density = channel_currents(length, (dense, dilute), (1.0, 1.0),
                                   dynamics, total_time)
    run_heat = channel_currents(length, (DENSITY / HOT, DENSITY / COLD),
                                (HOT, COLD), dynamics, total_time)
    return run_density, run_heat


# ---- Silicon wire: rough typical inputs ----
temperature = 300.0
mass_ratio, heavy_ratio = 0.19, 0.92
line_density = 0.1e9
degeneracy = 8
width = 5e-9
mobility = 500e-4
lattice_kappa = 10.0
permittivity = 11.7
thermal_energy = const.k * temperature
mass = mass_ratio * const.m_e
thermal_speed = np.sqrt(thermal_energy / mass)
wavelength = const.h / np.sqrt(2 * np.pi * mass * thermal_energy)
mu = np.log(line_density * wavelength / degeneracy)
cell_length = DENSITY / line_density
time_unit = cell_length / thermal_speed


def summarize(run_density, run_heat):
    currents = np.column_stack((run_density.mean(axis=0),
                                run_heat.mean(axis=0)))
    response = currents @ np.linalg.inv(AFFINITIES)
    conductance = response[0, 0]
    heat = np.linalg.det(response) / conductance
    carried = response[1, 0] / conductance
    merit = (carried - mu)**2 * conductance / heat
    return np.array([conductance, heat, carried, merit]), response


def with_error(runs):
    value, response = summarize(*runs)
    partial = np.array([summarize(*(np.delete(r, i, axis=0) for r in runs))[0]
                        for i in range(BLOCKS)])
    error = np.sqrt((BLOCKS - 1) * partial.var(axis=0))
    return value, error, response


free, free_err, free_response = with_error(measure(20, "free", 40000))
emission = DENSITY / np.sqrt(2 * np.pi)
scaled_free = free_response / emission
fluid, lossy = {}, {}
for size in (20, 40, 80):
    fluid[size] = with_error(measure(size, "fluid", 50000))
for size in (20, 80):
    lossy[size] = with_error(measure(size, "lossy", 70000))


def growth(table, column, by_length=False):
    ratio = table[80][0][column] / table[20][0][column]
    return np.log(ratio) / np.log(4) + (1 if by_length else 0)


fluid_sigma = growth(fluid, 0, True)
fluid_kappa = growth(fluid, 1, True)
fluid_merit = growth(fluid, 3)
lossy_sigma = growth(lossy, 0, True)
lossy_kappa = growth(lossy, 1, True)
lossy_merit = growth(lossy, 3)
bulk_lossy = 60 / (1 / lossy[80][0][0] - 1 / lossy[20][0][0])
bulk_prediction = DENSITY / 2

# ---- Best efficiency at the measured response of the longest fluid ----
g_best, k_best, carried_best, merit_best = fluid[80][0]
seebeck_best = carried_best - mu


def negative_efficiency(load):
    small_dt = 1e-3
    current = load * g_best * seebeck_best * small_dt
    power = current * (seebeck_best * small_dt - current / g_best)
    heat_in = k_best * small_dt + seebeck_best * current
    return -power / heat_in / small_dt


efficiency = -minimize_scalar(negative_efficiency, bounds=(0, 1),
                              method="bounded",
                              options={"xatol": 1e-10}).fun
root = np.sqrt(1 + merit_best)
efficiency_formula = (root - 1) / (root + 1)

# ---- Conversion to the wire and size of neglected effects ----
length_si = 80 * cell_length
g_unit = const.e**2 / (thermal_energy * time_unit)
k_unit = const.k / time_unit
lattice_conductance = lattice_kappa * width**2 / length_si


def merit_with_lattice(values):
    conductance, heat, carried, _ = values
    seebeck = (carried - mu) * const.k / const.e
    return (seebeck**2 * conductance * g_unit * temperature
            / (heat * k_unit + lattice_conductance))


relax_time = mobility * mass / const.e
relax_length = thermal_speed * relax_time
crossover = DENSITY * relax_time / time_unit / g_best * cell_length
lossy_mobility = const.e * time_unit / 2 / mass
coulomb = (const.e**2 * line_density
           / (4 * np.pi * const.epsilon_0 * permittivity) / thermal_energy)
box = (np.pi * const.hbar / width)**2 / (2 * const.m_e)
subband = 3 * box / heavy_ratio / thermal_energy
valley_gap = box * (1 / mass_ratio - 1 / heavy_ratio) / thermal_energy
heavy_share = 0.5 * np.sqrt(heavy_ratio / mass_ratio) * np.exp(-valley_gap)

print(f"Interacting gas: enthalpy/particle {enthalpy:.4f} kT")
print(f"Interacting gas: J_E projection on P {projection:.4f} kT")
print(f"Entropy/particle: derivative {entropy:.5f} k_B")
print(f"Entropy/particle: (h-mu)/T {entropy_from_heat:.5f} k_B")
print(f"Sound heat flux: quadrature {sound_heat:.4e}, "
      f"rho c u^2 {sound_prediction:.4e} (reduced)")
print(f"Relaxation exponent z: driven {z_driven:.3f}, "
      f"symmetric {z_symmetric:.3f}")
print(f"Free response/emission: {scaled_free[0, 0]:.3f} "
      f"{scaled_free[0, 1]:.3f} {scaled_free[1, 0]:.3f} "
      f"{scaled_free[1, 1]:.3f} (NN NE EN EE)")
print(f"Free zT: {free[3]:.2f} +- {free_err[3]:.2f}; "
      f"formula {(1 - mu)**2:.2f}")
print("Channels: L in cells; G, K in reduced units; h in kT")
for name, table in (("fluid", fluid), ("lossy", lossy)):
    for size, (val, err, _) in table.items():
        print(f"{name} L={size}: G={val[0]:.4f}+-{err[0]:.4f} "
              f"K={val[1]:.4f}+-{err[1]:.4f}")
        print(f"  h={val[2]:.3f}+-{err[2]:.3f} "
              f"zT={val[3]:.2f}+-{err[3]:.2f}")
print(f"Fluid exponents, L=20 to 80: sigma {fluid_sigma:.3f}, "
      f"kappa {fluid_kappa:.3f}, zT {fluid_merit:.3f}")
print(f"Lossy exponents, L=20 to 80: sigma {lossy_sigma:.3f}, "
      f"kappa {lossy_kappa:.3f}, zT {lossy_merit:.3f}")
print(f"Lossy bulk sigma: measured {bulk_lossy:.3f}, "
      f"formula {bulk_prediction:.3f} (reduced)")
print(f"Fluid L=80 Onsager pair: NE {fluid[80][2][0, 1]:.3f}, "
      f"EN {fluid[80][2][1, 0]:.3f} (reduced)")
print(f"Fluid L=80 efficiency/Carnot: search {efficiency:.4f}, "
      f"formula {efficiency_formula:.4f}")
print(f"Wire inputs: T {temperature:.0f} K, mass {mass_ratio} m_e, "
      f"density {line_density * 1e-9:.2f} /nm")
print(f"Wire inputs: width {width * 1e9:.0f} nm, mobility "
      f"{mobility * 1e4:.0f} cm2/Vs, lattice kappa {lattice_kappa:.0f} W/mK")
print(f"Wire: spin-valley degeneracy {degeneracy}, "
      f"relative permittivity {permittivity}")
print(f"Cell {cell_length * 1e9:.1f} nm, time unit "
      f"{time_unit * 1e12:.3f} ps, speed {thermal_speed * 1e-3:.1f} km/s")
print(f"Thermal wavelength {wavelength * 1e9:.2f} nm, mu {mu:.3f} kT")
print(f"Length of 80 cells: {length_si * 1e6:.2f} um")
for name, values in (("Fluid", fluid[80][0]), ("Lossy", lossy[80][0])):
    seebeck_uv = (values[2] - mu) * const.k / const.e * 1e6
    print(f"{name} wire: |S| {seebeck_uv:.1f} uV/K, "
          f"G {values[0] * g_unit * 1e6:.3f} uS, "
          f"K_el {values[1] * k_unit * 1e12:.3f} pW/K")
    print(f"{name} wire zT with lattice heat: "
          f"{merit_with_lattice(values):.3f}")
print(f"Lattice heat conductance: {lattice_conductance * 1e12:.1f} pW/K")
print(f"Mobility of lossy model: {lossy_mobility * 1e4:.0f} cm2/Vs")
print(f"Momentum relaxation: {relax_time * 1e12:.3f} ps, "
      f"{relax_length * 1e9:.2f} nm")
print(f"Length where friction equals fluid contact resistance: "
      f"{crossover * 1e9:.1f} nm")
print(f"Degeneracy parameter exp(mu/kT): {np.exp(mu):.3f}")
print(f"Coulomb energy at mean spacing, bulk Si: {coulomb:.3f} kT")
print(f"Next subband: {subband:.2f} kT, weight {np.exp(-subband):.3f}")
print(f"Heavy valleys: {valley_gap:.2f} kT higher, population "
      f"{heavy_share:.3f} of light valleys")

assert np.allclose(scaled_free, [[1, 1], [1, 2]], atol=0.15)
# Sampling noise, finite biases and contact effects set the tolerances.
assert abs(free[3] / (1 - mu)**2 - 1) < 0.15
assert fluid[20][0][3] < fluid[40][0][3] < fluid[80][0][3]
assert fluid_sigma > 0.9 and fluid_kappa < 0.7 and fluid_merit > 0.4
assert lossy_sigma < 0.35 and abs(lossy_merit) < 0.3
assert abs(fluid[80][0][2] - 1.5) < 0.15
assert abs(fluid[80][2][0, 1] / fluid[80][2][1, 0] - 1) < 0.1
assert abs(bulk_lossy / bulk_prediction - 1) < 0.25
assert abs(efficiency - efficiency_formula) < 1e-6
print("all assertions hold")
```

Output:

```
Interacting gas: enthalpy/particle 2.9267 kT
Interacting gas: J_E projection on P 2.9293 kT
Entropy/particle: derivative 0.83263 k_B
Entropy/particle: (h-mu)/T 0.83263 k_B
Sound heat flux: quadrature 1.7321e-04, rho c u^2 1.7321e-04 (reduced)
Relaxation exponent z: driven 1.595, symmetric 1.952
Free response/emission: 0.997 0.956 0.997 1.906 (NN NE EN EE)
Free zT: 10.04 +- 0.22; formula 9.56
Channels: L in cells; G, K in reduced units; h in kT
fluid L=20: G=1.3757+-0.0109 K=0.4410+-0.0034
  h=1.338+-0.006 zT=36.71+-0.41
fluid L=40: G=1.3156+-0.0171 K=0.2655+-0.0081
  h=1.369+-0.005 zT=59.36+-1.76
fluid L=80: G=1.3316+-0.0140 K=0.1673+-0.0072
  h=1.377+-0.007 zT=95.80+-4.11
lossy L=20: G=0.0936+-0.0054 K=0.1252+-0.0059
  h=1.467+-0.045 zT=9.47+-0.79
lossy L=80: G=0.0267+-0.0023 K=0.0363+-0.0038
  h=1.375+-0.105 zT=8.83+-1.30
Fluid exponents, L=20 to 80: sigma 0.976, kappa 0.301, zT 0.692
Lossy exponents, L=20 to 80: sigma 0.094, kappa 0.107, zT -0.051
Lossy bulk sigma: measured 2.236, formula 2.000 (reduced)
Fluid L=80 Onsager pair: NE 1.893, EN 1.834 (reduced)
Fluid L=80 efficiency/Carnot: search 0.8155, formula 0.8155
Wire inputs: T 300 K, mass 0.19 m_e, density 0.10 /nm
Wire inputs: width 5 nm, mobility 500 cm2/Vs, lattice kappa 10 W/mK
Wire: spin-valley degeneracy 8, relative permittivity 11.7
Cell 40.0 nm, time unit 0.259 ps, speed 154.7 km/s
Thermal wavelength 9.87 nm, mu -2.092 kT
Length of 80 cells: 3.20 um
Fluid wire: |S| 299.0 uV/K, G 31.916 uS, K_el 8.934 pW/K
Fluid wire zT with lattice heat: 9.830
Lossy wire: |S| 298.8 uV/K, G 0.639 uS, K_el 1.938 pW/K
Lossy wire zT with lattice heat: 0.214
Lattice heat conductance: 78.1 pW/K
Mobility of lossy model: 1197 cm2/Vs
Momentum relaxation: 0.054 ps, 8.36 nm
Length where friction equals fluid contact resistance: 25.1 nm
Degeneracy parameter exp(mu/kT): 0.123
Coulomb energy at mean spacing, bulk Si: 0.476 kT
Next subband: 1.90 kT, weight 0.150
Heavy valleys: 2.43 kT higher, population 0.097 of light valleys
all assertions hold
```
